Depletion radius around a charged dislocation in a doped crystal

QUESTION

I am working through a problem on space charge at dislocations in ionic conductors and I am stuck near the start:

"A dislocation carries one unit charge per 4 angstrom of its length. The crystal contains 10²⁰ compensating dopants per cubic centimetre. Find the depletion radius."

My first idea was to use the Debye length, √(εkT/e²N), as the size of the depleted region. That needs a temperature and a permittivity, and the problem gives neither. My second idea was to solve Poisson's equation around the line, but then I don't know where to put the outer boundary, since the radius is the unknown.

What fixes the radius? Is the data really sufficient? And does the answer describe a real edge, or just a convenient length? I would also like to know whether it matters that the mobile carriers are ionic vacancies or electrons.


ANSWER

The data is sufficient, because the radius follows from counting charge. Temperature and permittivity decide how sharp the edge is and how large the potential becomes, which are separate questions.

1. The picture and its assumptions

Take the line to be negative, with charge −e per length a. The dopants are fixed, carry +e each and have mean density N. Far from the line they are neutralized by mobile carriers of charge −e, also at density N. These may be singly charged negative vacancies in an ionic conductor, or electrons in an n-type semiconductor.

The line repels the mobile carriers. Where they leave, the positive dopants stay behind uncovered, and these compensate the line. I assume that

- the line charge is given and is spread evenly along the line;
- the dopants cannot move while the carriers rearrange;
- no mobile positive species gathers at the line;
- other dislocations are far away;
- for now, the carriers are absent inside a radius R and undisturbed outside it.

If all signs are reversed, the electric field reverses too, but the radius and the carrier energies below are unchanged.

2. Counting charge

Consider a piece of the line of length a. It holds one negative charge. The depleted cylinder around it has volume πR²a, and so holds on average πR²aN positive dopants. The crystal outside R is neutral, so the two must cancel:

πR²aN = 1

R = 1/√(πaN).

Now the units. Since 1 cm = 10⁷ nm, 1 cm³ = 10²¹ nm³, and

N = 10²⁰ cm⁻³ = 0.100 nm⁻³,  a = 4 Å = 0.40 nm.

Then

R² = 1/(π × 0.40 nm × 0.100 nm⁻³) = 7.96 nm²

R = 2.82 nm, or 28.2 Å.

The cross-section πR² is 25.0 nm². A slice of that area and 0.40 nm thickness has a volume of 10 nm³, and at 0.1 dopants per nm³ it contains one dopant, as it should.

The radius varies as the inverse square root of both a and N. Doubling the charge spacing at fixed doping gives 1.99 nm; halving the doping at fixed spacing gives 3.99 nm.

The charge of the mobile carrier does not enter. If the carriers were doubly charged vacancies, their bulk density would be N/2, but removing them would still uncover N dopant charges per volume. What counts is the dopant charge left behind.

3. Why the edge settles there

Gauss's law shows what would happen at any other radius. Inside the depleted cylinder, the charge per unit length enclosed within radius r is

−e/a + eNπr².

The outward field is this charge divided by 2πεr, where ε is the full permittivity:

E_r = (e/2πεr)(πNr² − 1/a).

It is negative near the line, so it points inward, and it pushes negative carriers outward. It vanishes at r = R.

Suppose the depleted cylinder were narrower than R. The line charge would not be fully compensated, an inward field would remain outside the cylinder, and it would drive more carriers away. If the cylinder were wider than R, the net charge would be positive and would pull carriers back. Both displacements are undone. This also answers your boundary question: the outer conditions are zero field and zero potential at the same radius, and the extra condition determines R.

4. The potential, where permittivity enters

Let U(r) be the potential energy of a mobile carrier of charge −e, with U = 0 in the neutral bulk. The force on it is −eE_r, and force is −dU/dr, so dU/dr = eE_r. Replacing 1/a by πNR² gives

dU/dr = (e²N/2ε)(r − R²/r).

Integrate from r out to R, where U = 0:

U(r) = −∫ᵣᴿ (dU/dr′) dr′

= (e²N/2ε) ∫ᵣᴿ (R²/r′ − r′) dr′

= (e²N/2ε)[R² ln(R/r) − (R² − r²)/2].

Since ln(R/r) = ½ ln(R²/r²), this is

U(r) = (e²N/4ε)[R² ln(R²/r²) − R² + r²].

U is positive inside R, as it must be for a repelled carrier. The logarithm grows without limit as r → 0, because a mathematical line has no thickness. A continuum estimate therefore has to stop at some core radius. I take 0.40 nm.

For numbers, choose a relative permittivity of 10. With e²/(4πε₀) = 1.44 eV nm, the prefactor is

e²N/(4ε) = π × 0.144 eV nm × 0.100 nm⁻³ = 0.0452 eV/nm².

At r = 0.40 nm the bracket is

7.96 × ln(7.96/0.16) − 7.96 + 0.16 = 23.3 nm²,

so U = 1.05 eV. The field there has magnitude

2 × 0.144 × (1/0.40 − π × 0.16 × 0.100)/0.40 = 1.76 V/nm,

or 17.6 MV/cm. Doubling the permittivity would halve both values and leave R where it is.

5. Where the Debye length belongs

Thermal motion lets some carriers enter the region where U is not much larger than kT. For classical carriers in equilibrium, in a mean-field description, the density is

n(r) = N exp(−U/kT).

The charge enclosed must now include them. Gauss's law becomes

r dU/dr = (e²/2πε)[∫₀ʳ (N − n) 2πr′ dr′ − 1/a],

and differentiating with respect to r and dividing by r gives

(1/r) d/dr(r dU/dr) = (e²N/ε)[1 − exp(−U/kT)].

Far out, U ≪ kT and the bracket on the right is approximately U/kT. The equation then has the form ∇²U = U/L², with

L = √(εkT/e²N).

This is your Debye length. It sets the distance over which the edge is blurred. The abrupt picture is good when R ≫ L. Using R² = 1/(πaN),

R²/L² = e²/(πaεkT).

The doping has cancelled: for classical carriers, more doping shrinks the cylinder and its edge in proportion. At 300 K, kT = 0.0259 eV, and with relative permittivity 10

R²/L² = 4 × 0.144/(0.40 × 0.0259) ≈ 56,  R/L ≈ 7.5.

So the mean-field profile has a recognizable, though not very sharp, edge: for these values the carrier density reaches 10%, 50% and 90% of its bulk value at 2.2, 2.7 and 3.4 nm, a transition about 3L wide, or two fifths of R. For real vacancies at this density it is only a rough guide. Here L is 0.38 nm, much less than the mean dopant spacing N^(−1/3) = 2.15 nm, so the charges do not act as a smooth cloud. A vacancy 0.40 nm from a dopant is also bound to it by about 0.144/0.40 = 0.36 eV, or fourteen times kT. In equilibrium at 300 K most vacancies would therefore sit beside dopants. The mean-field profile leaves out both this pairing and the separate positions of the charges.

Something stronger holds for R itself. Far from the line, U obeys the linear equation above and decays essentially as exp(−r/L). Then r dU/dr tends to zero as well, and so must the square bracket in Gauss's law:

∫₀^∞ (N − n) 2πr dr = 1/a = πR²N.

The total number of missing carriers is the same as if a cylinder of radius R had been emptied, whatever the shape of n(r). Thus R keeps a precise meaning as an equal-charge radius even when there is no sharp wall. Carriers remaining inside R are balanced by carriers missing outside it.

To see how fast the wall sharpens, I solved the radial equation numerically as a boundary-value problem by collocation. The line charge, N and the 0.40 nm core radius were held fixed, and L was varied through the product εT. The field at the core radius was set by Gauss's law, and U was set to zero at R + 12L. The radius at which the carrier density reaches half its bulk value, and the amount by which the energy at the core radius exceeds the abrupt formula, are:

R/L = 5: 2.63 nm, 0.85 kT
R/L = 10: 2.75 nm, 0.92 kT
R/L = 20: 2.79 nm, 0.96 kT
R/L = 40: 2.81 nm, 0.98 kT

The half-density radius is 7% below R in the first case and 0.5% below it in the last.

The extra energy approaches kT for a simple reason. When L ≪ R, the edge is nearly flat on the scale L. Write v = U/kT and measure distance s across the edge in units of L. Then

d²v/ds² = 1 − exp(−v).

Multiply by dv/ds and integrate from the bulk, where v and dv/ds vanish:

½(dv/ds)² = v − 1 + exp(−v).

A little way into the depleted region exp(−v) is negligible, so v = 1 + ½(dv/ds)². For an abrupt edge d²v/ds² = 1, and the same steps give v = ½(dv/ds)². Both cases have the same total charge, hence the same field inside the emptied region. Their energies therefore differ by one unit of v, which is kT.

6. Vacancies and electrons: what differs

The count in section 2 is the same for both. The conditions behind it are not equally easy to meet.

In an ionic conductor, the dopants must be frozen while the vacancies move. If the temperature is high enough for the dopants to diffuse over a few nanometres during the experiment, they are attracted to the line, their density there rises above N, and the uniform-cylinder formula fails. Vacancies bound to dopants also matter. The formula needs those pairs to break up inside R, since a neutral pair compensates nothing.

For electrons, the dopants are much easier to regard as fixed, but at 10²⁰ cm⁻³ the classical exponential can fail. The electrons fill a band up to a Fermi energy, and a potential must be comparable with that energy, rather than with kT, to expel them.

7. A real case: heavily doped n-type GaN

GaN is a useful comparison because its threading dislocations can trap electrons and its donors are fixed at room temperature. I use rough values: relative permittivity 10, electron mass 0.20 of the free mass, and gap 3.4 eV. The doping is at the heavy end for this material. The crystal's repeat along the c axis is roughly 0.52 nm, so the 0.40 nm in your problem is a denser charge than one per repeat. With 0.52 nm the formula gives R = 2.47 nm, 12% less. One charge per repeat is itself an assumption: the real occupation depends on the core structure and on the electron energy there. If every second charge of your problem were missing, R would be the 1.99 nm found above for doubled spacing.

The assumption of a sharp edge suffers badly here. For a parabolic band at 300 K the Fermi energy comes out at 0.39 eV above the band edge, about fifteen times kT. Weak potentials are then screened over a length L_s given by

1/L_s² = (e²/ε) dn/dμ,

where μ is the Fermi energy. At low temperature n ∝ μ^(3/2), so dn/dμ = 3N/(2μ) and

L_s = √(2εμ/3e²N).

With e²N/ε = 4 × 0.0452 = 0.181 eV/nm², this gives √(2 × 0.39/(3 × 0.181)) = 1.20 nm, which is not small beside 2.82 nm.

Replacing the classical exponential by the Fermi–Dirac density and solving the same radial equation gives these radii for your charge spacing:

10% of bulk density: 1.5 nm
50% of bulk density: 2.3 nm
90% of bulk density: 4.0 nm

The transition is 2.5 nm wide, nearly as wide as R itself, and the half-density radius is about a fifth below R. Integrating the missing electrons nevertheless returns an equal-charge radius of 2.82 nm, as the argument of section 5 requires. The energy at the core radius rises from 1.05 to 1.18 eV.

Even this profile treats electrons as locally free particles. Their wave nature adds a further blur, which can be estimated. Just inside R, at depth x, the potential formula expands to U ≈ (e²N/2ε)x². Equating this at x = ℓ to a confinement energy ħ²/(2mℓ²) gives

ℓ = (ħ²ε/me²N)^(1/4) = 1.2 nm.

That is an order-of-magnitude length, not a corrected radius. It says that the three radii above should not be trusted to a tenth of a nanometre. Solving the Schrödinger and Poisson equations together for the same parabolic band moves them to 1.3, 2.4 and 4.0 nm, with the equal-charge radius unchanged. A nonparabolic band, E(1 + αE) = ħ²k²/2m with α between 0.2 and 0.3 eV⁻¹, lowers the Fermi energy to 0.35–0.37 eV and moves the locally-free radii by less than 0.1 nm. Exchange, correlation and the atomic structure of the core are left out.

The field of 17.6 MV/cm at the core radius is well above the rough breakdown field of GaN, a few MV/cm. That comparison is misleading on so short a scale. An electron moving from the core radius to the bulk gains at most about 1.2 eV from this potential (about 1.7 eV if the core radius is halved to 0.20 nm), too little to create a pair across a 3.4 eV gap. Nor do filled valence states line up with empty conduction states: the valence band edge at the core radius lies 3.4 − 1.2 = 2.2 eV below the conduction band edge of the bulk. In the model without an applied voltage, neither avalanche nor interband tunnelling is therefore expected. A large external bias would need its own analysis.

8. Graininess and neighbouring lines

Two kinds of discreteness in the fixed charges have been smoothed away. The first is that of the line charges. Summing the fields of a long row of point charges, directly opposite one of them, gives a field 1.2% larger than that of a uniform line at r = 0.40 nm. This is a small correction.

The second is that of the dopants, and it is larger. Their mean spacing N^(−1/3) is 2.15 nm, comparable with R, so the "uniform background" is a handful of separate ions. Take a segment of line 2.80 nm long, which holds 7 line charges. How far out must one go to enclose 7 dopants? The number in a fixed volume fluctuates by about √7, a relative amount 1/√7. Since the radius varies as the square root of the number, its relative spread is about

1/(2√7) = 19%.

Placing dopants at random in 5000 such segments gives a mean radius of 2.78 nm, with a sampling error of about 0.01 nm, and a spread of 19% of that mean; the exact Poisson values are 2.77 nm and 19.1%. This measures the irregularity of the compensating charge. It is not a full calculation of the local edge, which also feels dopants beside neighbouring segments. Over a long line the fluctuations average out and the charge balance gives R.

Finally, the cylinders must not overlap. For parallel lines, the whole crystal would be needed for compensation when the number of lines per area reaches

1/(πR²) = aN = 4.0 × 10¹² cm⁻².

GaN films grown on a foreign substrate have very roughly 10⁸ to 10⁹ lines per cm², so overlap is unimportant there on average. Lines bunched into a boundary a few nanometres apart would have to be treated together.

So for the problem as set, answer R ≈ 2.8 nm. Read it as the radius of the cylinder whose dopants balance the line. Whether a carrier profile shows a wall at that radius depends on the screening length and on the graininess of the charges. The classical mean-field profile of section 5 shows one fairly well, though it leaves out the pairing and graininess of real vacancies at this density. The degenerate electrons of section 7 show it poorly.
